Fang-Howard form factor and screening at 2k_F in a GaAs heterojunction

**Problem**

Electrons at a GaAs/AlGaAs interface occupy one subband, described by the Fang-Howard function

ψ(z) = (b³/2)^{1/2} z e^{−bz/2} for z > 0, ψ = 0 for z < 0.

The barrier fills z < 0, and both sides have the same permittivity κε₀. Parallel to the interface the electrons are free, with mass m, two spin states and one valley.

(a) Evaluate in closed form, with ρ = ψ² and x = q/b,

F(q) = ∬ ρ(z) ρ(z′) e^{−q|z−z′|} dz dz′.

(b) Find the b that minimizes the energy per electron, for sheet density n and depletion density N_d.

(c) By how much does thickness reduce the static dielectric function at q = 2k_F, at zero temperature? Take m = 0.067 m₀, κ = 12.9, n = 3×10¹¹ cm⁻² and N_d = 0.5×10¹¹ cm⁻², which are rough typical values. Compare with a sheet of zero thickness at the same n.

**Hints**

1. The exponential depends on the separation u = |z−z′| alone. Find the distribution of separations first.
2. In (b), the slope of the potential energy at depth z is set by the charge lying beyond z. Count each electron pair once.
3. In (c), electrons confined to one subband respond to the potential averaged over ρ, and the density they induce has the profile ρ.
4. Decide whether "screening" means ε or the induced part ε − 1. The two fall by different fractions.

**Solution**

**(a) The form factor**

First, the origin of F. A sheet of charge with in-plane wavevector q at z = 0 produces a potential energy φ obeying φ″ − q²φ = −(e²/κε₀)δ(z). The decaying solution is A e^{−q|z|}. Its slope jumps by −2qA, so A = e²/(2κε₀q). Averaging over the positions of two electrons gives the repulsion v(q)F(q), with

v(q) = e²/(2κε₀q).

Define C(u) = ∫₀^∞ ρ(z)ρ(z+u) dz for u ≥ 0:

C(u) = (b⁶/4) e^{−bu} ∫₀^∞ z²(z+u)² e^{−2bz} dz.

Expand z²(z+u)² = z⁴ + 2uz³ + u²z² and use ∫₀^∞ z^k e^{−2bz} dz = k!/(2b)^{k+1}. The three terms are 3/(4b⁵), 3u/(4b⁴) and u²/(4b³), so

C(u) = (b/16) e^{−bu} (3 + 3bu + b²u²).

The regions z′ > z and z′ < z contribute equally, hence F = 2∫₀^∞ C(u)e^{−qu} du. The combined exponent is −b(1+x)u, and the integrals of 1, u and u² against it are 1/[b(1+x)], 1/[b²(1+x)²] and 2/[b³(1+x)³]. Therefore

F = (1/8)[3/(1+x) + 3/(1+x)² + 2/(1+x)³].

Over a common denominator the numerator is 3(1+2x+x²) + 3(1+x) + 2 = 8 + 9x + 3x²:

F = (8 + 9x + 3x²) / [8(1+x)³].

For x → 0, F → 1: a long wave does not resolve the thickness. The first correction is −q⟨|z−z′|⟩, where

⟨|z−z′|⟩ = 2∫₀^∞ u C(u) du = (1/8b)(3 + 6 + 6) = 15/(8b),

so F ≈ 1 − 15x/8. For x → ∞ only nearly equal depths interact, and F → 2C(0)/q = 3/(8x).

**(b) The width of the layer**

The derivative is ψ′ = (b³/2)^{1/2}(1 − bz/2)e^{−bz/2}, so

∫ψ′² dz = (b³/2)[1/b − b(1/b²) + (b²/4)(2/b³)] = b²/4,

and the kinetic energy of the motion along z is ħ²b²/(8m). The in-plane kinetic energy does not depend on b and is left out of the energies below.

The mean depth is ⟨z⟩ = (b³/2)(3!/b⁴) = 3/b. Assume that the depletion charge lies well beyond the electrons and that the field vanishes deeper still. The depletion charge then gives the potential energy e²N_d z/(κε₀), with average 3e²N_d/(κε₀b).

The electrons beyond depth t contribute the slope (e²n/κε₀)∫_t^∞ ρ(z′)dz′. Integrating t from 0 to z, each z′ contributes over a length min(z,z′):

V_s(z) = (e²n/κε₀) ∫ ρ(z′) min(z,z′) dz′.

Since min(z,z′) = (z + z′ − |z−z′|)/2, its mean is 3/b − 15/(16b) = 33/(16b). Half of ⟨V_s⟩ enters the energy, because each pair is shared by two electrons:

E(b) = ħ²b²/(8m) + (e²/κε₀)[3N_d/b + 33n/(32b)].

Setting the derivative to zero,

ħ²b/(4m) = (3e²/κε₀b²)(N_d + 11n/32),

b³ = 12me²(N_d + 11n/32)/(κε₀ħ²).

E → ∞ both for b → 0 and for b → ∞, so this single stationary point is the minimum.

**(c) Screening**

*Polarizability.* To first order in a static potential, the induced density per unit potential energy is −Π, with

Π(q) = 2∫ d²k/(2π)² (f_k − f_{k+q})/(E_{k+q} − E_k).

In the second term replace k by −k−q. It then equals the first, both taken as principal values:

Π(q) = 4 P∫ d²k/(2π)² f_k/(E_{k+q} − E_k),

E_{k+q} − E_k = (ħ²/2m)(q² + 2kq cosθ).

For the angular integral put w = tan(θ/2), A = q² and B = 2kq:

P∫₀^{2π} dθ/(A + B cosθ) = 4 P∫₀^∞ dw/[(A+B) + (A−B)w²].

If k < q/2, then A > B and the result is 2π/(A²−B²)^{1/2} = 2π/[q(q²−4k²)^{1/2}]. If k > q/2, rescaling w leaves a multiple of P∫₀^∞ dt/(1−t²). This vanishes, because t → 1/t maps the part above 1 onto minus the part below 1. Only states with k < q/2 remain. With k² = (q²/4)(1−s²), we have k dk = −(q²/4)s ds and (q²−4k²)^{1/2} = qs, so

Π(q) = (1/π²)(2m/ħ²)(2π)(1/4) ∫₀¹ f ds = (m/πħ²) ∫₀¹ f(E_q(1−s²)) ds, E_q = ħ²q²/(8m).

At zero temperature and q ≤ 2k_F every state in this integral is filled, so Π = m/(πħ²), the density of states.

*Dielectric function.* Let U be the external potential energy averaged over ρ, and φ̄ the average of the total. In the random-phase approximation the electrons respond to φ̄, and the induced density is −Πρ(z)φ̄. Its own potential averages to −vFΠφ̄. Hence φ̄ = U − vFΠφ̄, and ε = U/φ̄ is

ε(q) = 1 + q_TF F(q)/q, q_TF = qvΠ = me²/(2πκε₀ħ²).

With s₂ = q_TF/(2k_F) and F taken at 2k_F,

ε_thin = 1 + s₂, ε_thick = 1 + s₂F.

The induced part falls by the fraction 1 − F. The whole dielectric function falls by

(ε_thin − ε_thick)/ε_thin = s₂(1−F)/(1+s₂).

*Numbers.* The screening wavevector is q_TF = 0.1963 nm⁻¹. Since me²/(κε₀ħ²) = 2πq_TF, part (b) becomes b³ = 24πq_TF(N_d + 11n/32). The bracket is (0.5 + 1.031)×10¹¹ cm⁻² = 1.531×10⁻³ nm⁻², so b³ = 0.02266 nm⁻³ and b = 0.2830 nm⁻¹. The mean depth is 3/b = 10.6 nm.

With two spins k_F = (2πn)^{1/2} = 0.1373 nm⁻¹, so 2k_F = 0.2746 nm⁻¹. Then

x = 0.2746/0.2830 = 0.970,

F = (8 + 8.73 + 2.82)/(8 × 1.970³) = 0.320,

s₂ = 0.1963/0.2746 = 0.715,

ε_thin = 1.715, ε_thick = 1 + 0.715 × 0.320 = 1.229.

**Thickness removes 68 % of the induced part ε − 1 and lowers ε itself by 28 %**, both relative to the thin sheet. A finite-difference solution of Poisson's equation for these parameters, with the induced charge included, also gives ε = 1.2285.

Neither limit of F serves here. The linear form gives −0.82, which is impossible for a positive integrand, and the large-x form gives 0.386. The length 1/(2k_F) = 3.6 nm, over which the interaction at this wavevector decays, is comparable with the length 1/b = 3.5 nm that sets the profile of the layer.

If the bare matrix element is held fixed, the screened one rises by 1.715/1.229 = 1.40. The backscattering probability in lowest order rises by the square, 1.95. Variation 1 shows what happens when the bare element changes too.

*Dependence on density.* With N_d fixed:

n = 1×10¹¹ cm⁻²: F = 0.408, ε falls by 32.8 %
n = 3×10¹¹ cm⁻²: F = 0.320, ε falls by 28.4 %
n = 5×10¹¹ cm⁻²: F = 0.289, ε falls by 25.3 %

Over this range F decreases with density, yet the loss in ε also decreases, because s₂ ∝ n^{−1/2} makes screening at 2k_F a smaller part of ε. In the formula the loss vanishes at both ends. For n → ∞, s₂ → 0. For n → 0, b tends to a constant set by N_d, so x → 0 and F → 1. Both ends are formal. At low density the random-phase approximation is not justified, and above about 5.6×10¹¹ cm⁻² the Hartree levels place electrons in a second subband. That density is sensitive to exchange and correlation, which widen the subband gap: a local-density estimate moves it to about 7×10¹¹ cm⁻².

**How far the model holds for a real junction**

Densities of a few 10¹¹ cm⁻² are usual for such junctions. The depletion density depends on residual doping and varies between samples. The estimates below change one assumption at a time at n = 3×10¹¹ cm⁻², and they should not be added.

Of the effects estimated here, exchange gives the largest shift in the fractional fall of ε at low temperature. The ratio of the radius (πn)^{−1/2} of the circle holding one electron to the effective Bohr radius 2/q_TF is r_s = 1.01, which is not small. A Hubbard estimate subtracts half the repulsion, taken at wavevector Q = (q² + k_F²)^{1/2}, from the potential that acts on an electron. The ratio of U to this effective potential is 1 + q_TF[F(q)/q − F(Q)/(2Q)], which the output lists as epsilon. It is 1.395 for the thin sheet and 1.135 for the thick layer, a fall of 19 % instead of 28 %.

The electrostatic potential alone, without the exchange part, is the effective one times 1 − q_TF F(Q)/(2Q). The ratio of U to it is therefore 1 + [q_TF F(q)/q]/[1 − q_TF F(Q)/(2Q)], which is 2.05 for the thin sheet and 1.25 for the thick layer, a fall of 39 %. In the random-phase approximation the two ratios coincide. With exchange they differ because they refer to different potentials, the one that acts on an electron and the one that a test charge would feel. Their separation is therefore not an error estimate, and neither is a refined value.

The trial function matters less. A self-consistent Hartree solution with a hard wall has an energy of 33.3 meV per electron, against 34.2 meV for Fang-Howard. Its form factor is 0.362 against 0.320, so ε_thick = 1.259 and the fall is 27 %. The energy is the more accurate of the two because its error is of second order in the error of ψ, while that of F is of first order.

A barrier of 230 meV, with the GaAs mass kept inside it, lets 1.1 % of the probability leak out and changes the Hartree F only to 0.360. A barrier permittivity of 12.0 adds an image term that raises ε_thin to 1.741 for a sheet exactly at the interface and leaves ε_thick at 1.229. For a sheet at the mean depth the image term is negligible. In the Hartree solution the second subband lies 16.8 meV above the first, beyond the Fermi energy of 10.7 meV, so one occupied subband is consistent at low temperature.

**Variation 1: a remote charge**

*Place the scatterer in the barrier, a distance d from the interface. Is its screened potential at 2k_F stronger or weaker than for a thin sheet?*

Apart from its sign, the external potential energy is v e^{−q(z+d)}. Its average over the layer is v e^{−qd}P, where

P = (b³/2)∫₀^∞ z² e^{−(b+q)z} dz = (b³/2) · 2/(b+q)³ = (1+x)^{−3} = 0.131.

The answer depends on where the thin sheet is put. At the interface its bare element is v e^{−qd}, and the ratio of screened potentials, thick to thin, is

P ε_thin/ε_thick = 0.183.

The thick layer sees less of the charge because its electrons are farther away. Their spread in depth and the weaker screening offset only part of this. With the sheet at the mean depth 3/b, the bare element is v e^{−qd}e^{−3x}, and the ratio is

P e^{3x} ε_thin/ε_thick = 3.35.

Now the thick layer sees more, for two reasons. Its screening is weaker, and the part of the density near the interface contributes strongly, so that the average of e^{−qz} exceeds e^{−q⟨z⟩}. The factor 1.40 by itself therefore does not predict a mobility. Both ratios are independent of d, since d enters thick and thin alike.

They do depend on the density profile and its position. The Hartree density gives 0.17 and 2.6 with a hard wall, and 0.28 and 2.7 with the 230 meV barrier. The first ratio rises with the barrier mainly because the whole layer moves about 1.7 nm towards the charge. The second hardly changes, because its thin sheet moves with the layer. For a real junction, only the directions and rough sizes should be used.

A remote charge also polarizes the layer across its depth through virtual transitions to the second subband. With Hartree states this changes U/φ̄ from 1.259 to 1.271, and including all higher subbands gives 1.267. It is a minor effect here.

**Variation 2: finite temperature**

*How does warming the gas at fixed n change the result?*

The last form of Π(q) holds for any Fermi function f. At q = 2k_F, E_q equals the Fermi energy E_F, so

Π/(m/πħ²) = ∫₀¹ ds / {1 + exp[(E_F(1−s²) − μ)/k_BT]}.

At low temperature μ ≈ E_F, and the missing part is ∫ ds/[1 + exp(E_F s²/k_BT)]. This comes from s of order (k_BT/E_F)^{1/2}, so the loss grows as T^{1/2}. At low temperature this is much larger than the T² change usual for smooth functions of energy, because 2k_F sits at the edge of the constant region of Π.

At 4.2 K, k_BT = 0.362 meV and (k_BT/E_F)^{1/2} = 0.18. The integral gives 0.90, a loss of 10 %. Then ε is 1.64 for the thin sheet and 1.21 for the thick layer, and thickness lowers it by 27 %.

At 77 K the integral gives 0.57, with ε equal to 1.41 and 1.13, a fall of 20 %. These last figures are indicative. The second subband begins 6.1 meV above the Fermi energy, while k_BT = 6.6 meV, so with the Hartree levels held fixed it would hold about 13 % of the electrons and higher subbands about 4 % more, all of which the one-subband model leaves out. Letting the levels readjust at 77 K lowers these shares to about 10 % in the second subband and 12 % in all upper subbands together.

The numerical output below lists the main values used here. The electrostatic ratios 2.05 and 1.25 follow from the formula given with them. The Hartree values of the remote-charge ratios, the 1.7 nm shift of the layer, the density at which the second subband fills and the subband shares at 77 K come from the same Hartree model but are not listed. Also unlisted are the value 1.267 with all subbands and the local-density threshold, for which an exchange-correlation potential, the 230 meV barrier and a barrier mass of 0.092 m₀ were used.

Computed values

```
effective mass 0.067 m0; kappa GaAs 12.9; kappa barrier 12.0
sheet density 3.00e+11 cm^-2; depletion density 5.00e+10 cm^-2
effective Bohr radius 2/qTF = 10.19 nm
r_s = 1.011
b = 0.2830 nm^-1 (direct minimization 0.2830 nm^-1)
mean depth 3/b = 10.60 nm; mean separation 15/(8b) = 6.63 nm
kF = 0.1373 nm^-1; 2kF = 0.2746 nm^-1; E_F = 10.72 meV
qTF = 0.1963 nm^-1; s = qTF/2kF = 0.7149
x = 2kF/b = 0.9703; F(2kF) = 0.3196
linear form 1-15x/8 = -0.819; large-x form 3/(8x) = 0.386
epsilon(2kF): thin 1.7149; thick 1.2285
epsilon from Poisson solution with induced charge = 1.2285
fall of epsilon-1 = 68.0 %; fall of epsilon = 28.4 %
screened potential, fixed bare element: times 1.396
backscattering probability, fixed bare element: times 1.949
remote-charge factor P(2kF) = 0.1307
remote screened potential, thick/thin sheet at interface = 0.183
remote screened potential, thick/thin sheet at mean depth = 3.353
density series: n (cm^-2), b (nm^-1), x, F, eps thin, eps thick, fall of eps (%), E_F, gap (meV)
  1.0e+11 0.2320 0.683 0.4075 2.238 1.505 32.8 3.57 13.61
  3.0e+11 0.2830 0.970 0.3196 1.715 1.228 28.4 10.72 16.78
  5.0e+11 0.3202 1.107 0.2892 1.554 1.160 25.3 17.86 19.31
neglected effects at the main density:
energy per electron: Fang-Howard 34.16 meV; Hartree 33.33 meV
Hartree, hard wall: F = 0.3619; epsilon = 1.2587
Hartree, 230 meV barrier: F = 0.3598; epsilon = 1.2572
probability in barrier = 1.14 %; subband gap there = 16.74 meV
image term: epsilon thin 1.7407; thick 1.2289
polarizability at 2kF / T=0 value: 4.2 K 0.9015; 77 K 0.5732
epsilon thick: 4.2 K 1.2060; 77 K 1.1310
epsilon thin: 4.2 K 1.6445; 77 K 1.4098
thermal energy: 4.2 K 0.362 meV; 77 K 6.635 meV
intersubband polarizability / density of states = 0.4239
remote charge, Hartree states: epsilon one subband 1.2587; two 1.2709
Hubbard exchange estimate: epsilon thin 1.3952; thick 1.1346
fall of epsilon with Hubbard estimate = 18.7 %
```
